# Why cube-root scale growth makes surface depletion decay as t^(-1/6): verification in Python

```python
"""
Result under test: a selective scale of thickness X = K t^(1/3) on a thick alloy
with a fixed surface causes the surface solute depletion
    N0 - Ns = Gamma(4/3)/Gamma(5/6) * phi * K / sqrt(D) * t^(-1/6)
at times long after the start-up stage.
N0, Ns : solute atom fraction in the bulk and at the alloy surface
phi    : solute atoms per oxide volume / all atoms per alloy volume
K      : cube-root growth constant, um/h^(1/3);  D : interdiffusivity, um^2/h
t0     : end of a start-up stage of linear growth, h; X0 = X(t0)
Lengths are in um and times in h throughout.
"""
import numpy as np
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.special import gamma

N0, phi, K, D, t0 = 0.10, 0.55, 1.0, 3600.0, 0.027
temperature = 1500.0          # K, only locates the rough regime
half_plate = 1000.0           # um
offset = 0.3                  # um, extra scale formed during start-up
X0 = K * t0 ** (1 / 3)


def thickness(t):
    return X0 * t / t0 if t < t0 else K * t ** (1 / 3)


def asymptotic_depletion(t, diffusivity=D):
    return gamma(4 / 3) / gamma(5 / 6) * phi * K / np.sqrt(diffusivity) * t ** (-1 / 6)


def superposed_depletion(t, rate, breaks):
    """Integral of removal rate times half-space response, with s = t sin^2(a)."""
    def integrand(a):
        return rate(t * np.sin(a) ** 2) * 2 * np.sqrt(t) * np.sin(a)
    angles = [0.0] + [np.arcsin(np.sqrt(b / t)) for b in breaks if b < t] + [np.pi / 2]
    total = sum(quad(integrand, lo, hi, limit=300, epsabs=1e-12, epsrel=1e-10)[0]
                for lo, hi in zip(angles[:-1], angles[1:]))
    return phi * total / np.sqrt(np.pi * D)


def cube_root_rate(s):
    return K / 3 * s ** (-2 / 3)


def history_depletion(t, extra=0.0):
    def rate(s):
        return (X0 + extra) / t0 if s <= t0 else cube_root_rate(s)
    return superposed_depletion(t, rate, [t0])


times = np.concatenate(([0.0], np.geomspace(1e-5 * t0, t0, 1000),
                        t0 + np.geomspace(1e-4 * t0, 1000.0, 2500)))


def simulate(depth, recession=False, diffusivity_power=0):
    """Implicit finite volumes in the frame of the alloy surface."""
    cells = int(np.ceil(np.log(1 + depth * 0.02 / 0.1) / np.log(1.02)))
    y = 1.02 ** np.arange(cells + 1) - 1
    y *= depth / y[-1]
    h = np.diff(y)
    volume = np.zeros(cells + 1)
    volume[:-1] += h / 2
    volume[1:] += h / 2
    fraction = np.full(cells + 1, N0)
    depletion = [0.0]
    band = np.zeros((3, cells + 1))
    for old, new in zip(times[:-1], times[1:]):
        dt = new - old
        removal = phi * (thickness(new) - thickness(old)) / dt
        speed = removal if recession else 0.0
        local_D = D * ((fraction[1:] + fraction[:-1]) / (2 * N0)) ** diffusivity_power
        outer = local_D / h + speed / 2
        inner = -local_D / h + speed / 2
        band[0, 1:] = -outer
        band[1] = volume / dt
        band[1, :-1] -= inner
        band[1, 1:] += outer
        band[2, :-1] = inner
        right = volume / dt * fraction
        right[0] -= removal
        right[-1] += speed * N0
        fraction = solve_banded((1, 1), band, right)
        depletion.append(N0 - fraction[0])
    depletion = np.array(depletion)
    return lambda t: float(np.interp(t, times, depletion))


# Similarity equation, integrated inwards from the decaying tail.
similarity = {}
for m in (1 / 4, 1 / 3, 1 / 2):
    solution = solve_ivp(lambda eta, f: [f[1], -eta * f[1] / 2 - (0.5 - m) * f[0]],
                         (12.0, 0.0), [1.0, -6.0], method="DOP853",
                         rtol=1e-10, atol=1e-12)
    assert solution.success
    similarity[m] = -solution.y[0, -1] / solution.y[1, -1]
    assert abs(similarity[m] / (gamma(m) / gamma(m + 0.5)) - 1) < 1e-6

# Superposition integral of the pure cube-root law against the closed form.
for t in (1.0, 100.0):
    pure = superposed_depletion(t, cube_root_rate, [])
    assert abs(pure / asymptotic_depletion(t) - 1) < 1e-6

# Effect of the start-up history: bound and leading term.
for ratio in (2, 10, 100):
    t = ratio * t0
    change = history_depletion(t) - asymptotic_depletion(t)
    bound = phi * X0 * t0 / (2 * np.sqrt(np.pi * D) * (t - t0) ** 1.5)
    assert 0 < change < bound
leading_change = phi * X0 * t0 / (8 * np.sqrt(np.pi * D) * t ** 1.5)
assert abs(change / leading_change - 1) < 0.02
peak = history_depletion(t0)
assert peak < N0
assert all(history_depletion(q * t0) < peak for q in (0.5, 0.9, 1.1, 2, 10))

# A lasting offset of the scale thickness.
offset_change = history_depletion(100.0, offset) - history_depletion(100.0)
assert abs(offset_change / (phi * offset / np.sqrt(np.pi * D * 100.0)) - 1) < 1e-3

# Diffusion equation solved directly; tolerance covers first-order time steps.
deep = 12 * np.sqrt(D * 1000.0)
fixed = simulate(deep)
receding = simulate(deep, recession=True)
plate = simulate(half_plate)
variable = simulate(deep, diffusivity_power=1)
for t in (t0, 1.0, 10.0, 100.0, 1000.0):
    assert abs(fixed(t) / history_depletion(t) - 1) < 0.005


def exponent(model):
    return np.log10(model(1000.0) / model(100.0))


assert abs(exponent(fixed) + 1 / 6) < 0.002
assert abs(exponent(receding) + 1 / 6) < 0.005
assert abs(receding(1000.0) / fixed(1000.0) - (1 - N0)) < 0.01

# A finite plate: late depletion follows the total solute removed.
late_rate = cube_root_rate(1000.0)
late_plate = phi * thickness(1000.0) / half_plate + phi * late_rate * half_plate / (3 * D)
assert abs(plate(1000.0) / late_plate - 1) < 0.01
assert plate(1000.0) > plate(100.0)
assert variable(1.0) > fixed(1.0)

exhaustion = (asymptotic_depletion(1.0) / N0) ** 6
print(f"rough regime temperature: {temperature:.0f} K")
print(f"bulk solute content N0: {100 * N0:.1f} at%")
print(f"solute density ratio phi: {phi:.2f}")
print(f"growth constant K: {K:.2f} um/h^(1/3)")
print(f"interdiffusivity D: {D:.0f} um^2/h")
print(f"start-up time t0: {t0:.3f} h; thickness X0: {X0:.3f} um")
print(f"Gamma(1/3)/Gamma(5/6): {gamma(1/3)/gamma(5/6):.5f}")
print(f"same ratio from similarity equation: {similarity[1/3]:.5f}")
print(f"Gamma(4/3)/Gamma(5/6): {gamma(4/3)/gamma(5/6):.5f}")
print(f"beta integral B(1/3,1/2): {gamma(1/3)*gamma(1/2)/gamma(5/6):.5f}")
print(f"parabolic-growth factor Gamma(3/2)/Gamma(1): {gamma(1.5):.5f}")
print(f"asymptotic depletion at 1 h: {100*asymptotic_depletion(1.0):.4f} at%")
print(f"pure law would exhaust surface before: {exhaustion:.2e} h")
print(f"largest depletion, at t0: {100*peak:.3f} at%")
for t in (1.0, 10.0, 100.0, 1000.0):
    print(f"t = {t:.0f} h: thickness {thickness(t):.3f} um, "
          f"diffusion length sqrt(Dt) {np.sqrt(D*t):.1f} um")
    print(f"  depletion, formula: {100*asymptotic_depletion(t):.4f} at%")
    print(f"  depletion, with start-up integral: {100*history_depletion(t):.4f} at%")
    print(f"  depletion, finite volumes: {100*fixed(t):.4f} at%")
    print(f"  depletion, with recession: {100*receding(t):.4f} at%")
    print(f"  recession/fixed ratio: {receding(t)/fixed(t):.4f}")
print(f"surface solute at 100 h, formula: {100*(N0-asymptotic_depletion(100.0)):.3f} at%")
print(f"exponent 100 to 1000 h, fixed surface: {exponent(fixed):.4f}")
print(f"exponent 100 to 1000 h, with recession: {exponent(receding):.4f}")
print(f"recession distance at 100 h: {phi*thickness(100.0):.3f} um")
print(f"plate half-thickness L: {half_plate:.0f} um; L^2/D: {half_plate**2/D:.1f} h")
print(f"plate depletion at 100 h: {100*plate(100.0):.4f} at%")
print(f"plate depletion at 1000 h: {100*plate(1000.0):.4f} at%")
print(f"late plate formula at 1000 h: {100*late_plate:.4f} at%")
for t in (1.0, 100.0):
    print(f"D proportional to N, depletion change at {t:.0f} h: "
          f"{100*(variable(t)/fixed(t)-1):.2f} %")
print(f"thickness offset a: {offset:.2f} um; added depletion at 100 h: "
      f"{100*offset_change:.4f} at%")
print(f"depletion factor if D is halved: "
      f"{asymptotic_depletion(100.0, D/2)/asymptotic_depletion(100.0):.3f}")
print("all tests passed")
```

Output:

```
rough regime temperature: 1500 K
bulk solute content N0: 10.0 at%
solute density ratio phi: 0.55
growth constant K: 1.00 um/h^(1/3)
interdiffusivity D: 3600 um^2/h
start-up time t0: 0.027 h; thickness X0: 0.300 um
Gamma(1/3)/Gamma(5/6): 2.37329
same ratio from similarity equation: 2.37329
Gamma(4/3)/Gamma(5/6): 0.79110
beta integral B(1/3,1/2): 4.20655
parabolic-growth factor Gamma(3/2)/Gamma(1): 0.88623
asymptotic depletion at 1 h: 0.7252 at%
pure law would exhaust surface before: 1.45e-07 h
largest depletion, at t0: 1.888 at%
t = 1 h: thickness 1.000 um, diffusion length sqrt(Dt) 60.0 um
  depletion, formula: 0.7252 at%
  depletion, with start-up integral: 0.7257 at%
  depletion, finite volumes: 0.7263 at%
  depletion, with recession: 0.6552 at%
  recession/fixed ratio: 0.9022
t = 10 h: thickness 2.154 um, diffusion length sqrt(Dt) 189.7 um
  depletion, formula: 0.4941 at%
  depletion, with start-up integral: 0.4941 at%
  depletion, finite volumes: 0.4945 at%
  depletion, with recession: 0.4458 at%
  recession/fixed ratio: 0.9015
t = 100 h: thickness 4.642 um, diffusion length sqrt(Dt) 600.0 um
  depletion, formula: 0.3366 at%
  depletion, with start-up integral: 0.3366 at%
  depletion, finite volumes: 0.3369 at%
  depletion, with recession: 0.3035 at%
  recession/fixed ratio: 0.9010
t = 1000 h: thickness 10.000 um, diffusion length sqrt(Dt) 1897.4 um
  depletion, formula: 0.2293 at%
  depletion, with start-up integral: 0.2293 at%
  depletion, finite volumes: 0.2295 at%
  depletion, with recession: 0.2067 at%
  recession/fixed ratio: 0.9007
surface solute at 100 h, formula: 9.663 at%
exponent 100 to 1000 h, fixed surface: -0.1667
exponent 100 to 1000 h, with recession: -0.1668
recession distance at 100 h: 2.553 um
plate half-thickness L: 1000 um; L^2/D: 277.8 h
plate depletion at 100 h: 0.3545 at%
plate depletion at 1000 h: 0.5672 at%
late plate formula at 1000 h: 0.5670 at%
D proportional to N, depletion change at 1 h: 2.58 %
D proportional to N, depletion change at 100 h: 1.16 %
thickness offset a: 0.30 um; added depletion at 100 h: 0.0155 at%
depletion factor if D is halved: 1.414
all tests passed
```
